# Why integer and half-integer Wigner functions overlap on the SO(3) range: test program

```python
"""
Result under test: Wigner functions
  D^j_mk(alpha,beta,gamma) = exp(-i m alpha) d^j_mk(beta) exp(-i k gamma)
with weight sin(beta). Over alpha, gamma in [0,2pi), beta in [0,pi],
functions are orthogonal within the integer class and within the
half-integer class, but not between the classes. If alpha or gamma spans
4pi, all are orthogonal with norm squared 16 pi^2/(2j+1).
j: angular momentum; m, k: row and column projections; hbar = 1.
"""
import numpy as np
from scipy.linalg import expm

PI = np.pi


def momentum(j):
    """Projections in falling order, and the matrices Jz and Jy."""
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return m, np.diag(m), (raising - raising.T) / 2j


def small_d(j, beta):
    """Matrix exponential exp(-i beta Jy) by diagonalization."""
    _, _, jy = momentum(j)
    w, v = np.linalg.eigh(jy)
    phase = np.exp(-1j * np.outer(beta, w))
    d = (v[None, :, :] * phase[:, None, :]) @ v.conj().T
    assert np.max(np.abs(d.imag)) < 1e-10
    return d.real


def nodes(n, start, stop):
    x, w = np.polynomial.legendre.leggauss(n)
    half = (stop - start) / 2
    return start + half * (x + 1), half * w


spins = [0, 0.5, 1, 1.5, 2]
labels = [(j, m, k) for j in spins
          for m in momentum(j)[0] for k in momentum(j)[0]]
index = {label: i for i, label in enumerate(labels)}
J, M, K = np.array(labels, dtype=float).T


def functions(alpha, beta, gamma):
    """All D functions on a product grid: rows points, columns labels."""
    columns = []
    for j in spins:
        m = momentum(j)[0]
        ea = np.exp(-1j * np.outer(alpha, m))
        eg = np.exp(-1j * np.outer(gamma, m))
        block = (ea[:, None, None, :, None]
                 * small_d(j, beta)[None, :, None, :, :]
                 * eg[None, None, :, None, :])
        columns.append(block.reshape(-1, len(m) ** 2))
    return np.concatenate(columns, axis=1)


def gram(alpha_rule, beta_rule, gamma_rule):
    """Integrals of conj(D) D by three-dimensional quadrature."""
    (a, wa), (b, wb), (g, wg) = alpha_rule, beta_rule, gamma_rule
    weight = (wa[:, None, None] * (wb * np.abs(np.sin(b)))[None, :, None]
              * wg[None, None, :]).ravel()
    f = functions(a, b, g)
    return f.conj().T @ (weight[:, None] * f)


# Sign change of D, while the rotation of space stays the same
def full_d(j, a, b, g):
    _, jz, jy = momentum(j)
    return expm(-1j * a * jz) @ expm(-1j * b * jy) @ expm(-1j * g * jz)


pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]


def space_rotation(u):
    return np.array([[np.trace(s @ u @ t @ u.conj().T).real / 2
                      for t in pauli] for s in pauli])


angles = np.array([0.7, 1.1, 2.3])
turned = angles + np.array([2 * PI, 0, 0])
signs = {}
for j in spins:
    before, after = full_d(j, *angles), full_d(j, *turned)
    signs[j] = (np.trace(before.conj().T @ after) / (2 * j + 1)).real
    assert np.allclose(after, (-1) ** int(2 * j) * before, atol=1e-11)
rot_before = space_rotation(full_d(0.5, *angles))
rot_after = space_rotation(full_d(0.5, *turned))
rotation_change = np.max(np.abs(rot_after - rot_before))
assert rotation_change < 1e-11


# Volume element on the unit sphere in four dimensions
def sphere_point(x):
    column = full_d(0.5, *x)[:, 0]
    return np.concatenate([column.real, column.imag])


step = 1e-4
tangent = np.array([(sphere_point(angles + step * e)
                     - sphere_point(angles - step * e)) / (2 * step)
                    for e in np.eye(3)])
density = np.sqrt(np.linalg.det(tangent @ tangent.T))
assert abs(density - np.sin(angles[1]) / 8) < 1e-7

# Overlaps of all pairs over the short range and both long ranges
short, long = nodes(24, 0, 2 * PI), nodes(40, 0, 4 * PI)
polar = nodes(24, 0, PI)
g_short = gram(short, polar, short)
g_alpha = gram(long, polar, short)
g_gamma = gram(short, polar, long)
ideal = np.diag(1 / (2 * J + 1))
same = (np.rint(2 * J)[:, None] - np.rint(2 * J)[None, :]) % 2 == 0
mixed = ~same
err_same = np.max(np.abs((g_short - 8 * PI**2 * ideal)[same]))
err_alpha = np.max(np.abs(g_alpha - 16 * PI**2 * ideal))
err_gamma = np.max(np.abs(g_gamma - 16 * PI**2 * ideal))
assert max(err_same, err_alpha, err_gamma) < 1e-9

# Analytic azimuthal factors against the full quadrature
b, wb = polar
d_flat = functions(np.array([0.0]), b, np.array([0.0])).real
beta_part = d_flat.T @ ((wb * np.sin(b))[:, None] * d_flat)
q = M[:, None] - M[None, :]
p = K[:, None] - K[None, :]
predicted = -4 * beta_part[mixed] / (q[mixed] * p[mixed])
assert np.allclose(g_short[mixed], predicted, atol=1e-9)

one_way = (np.rint(2 * J)[:, None] % 2 == 0) & mixed
mixed_values = np.abs(g_short[one_way])
zero_count = int(np.sum(mixed_values < 1e-9))

# Example: a pure spin-1/2 function against integer functions
half = index[(0.5, 0.5, 0.5)]
zero = index[(0, 0, 0)]
one = index[(1, 0, 0)]
i0, i1 = g_short[zero, half], g_short[one, half]
assert abs(i0 + 64 / 3) < 1e-9 and abs(i1 + 64 / 15) < 1e-9
normalized = i0.real / np.sqrt(g_short[zero, zero].real
                               * g_short[half, half].real)
false0 = i0.real / (8 * PI**2)
false1 = 3 * i1.real / (8 * PI**2)

# The overlap depends on where the alpha interval begins
shifted = {}
for start in (0, PI, 2 * PI):
    rule = nodes(24, start, start + 2 * PI)
    shifted[start] = gram(rule, polar, short)[zero, half]
    assert abs(shifted[start] - np.exp(-0.5j * start) * i0) < 1e-9
assert abs(shifted[0] + shifted[2 * PI]) < 1e-9

# Doubling beta instead of alpha or gamma is not a cure
b2, wb2 = nodes(24, PI, 2 * PI)
double_polar = (np.concatenate([b, b2]), np.concatenate([wb, wb2]))
g_beta = gram(short, double_polar, short)
beta_fail = g_beta[zero, index[(0.5, 0.5, -0.5)]]
assert abs(beta_fail + 128 / 3) < 1e-9

# Weight of the spin-1/2 function captured by integer functions
bb, ww = nodes(70, 0, PI)
profile = ww * np.sin(bb) * np.cos(bb / 2)
captured, total = [], 0.0
for big_j in range(21):
    m = momentum(big_j)[0]
    radial = np.tensordot(profile, small_d(big_j, bb), axes=(0, 0))
    overlap = -4 * radial / np.outer(m - 0.5, m - 0.5)
    total += (2 * big_j + 1) * np.sum(overlap**2) / (8 * PI**2 * 4 * PI**2)
    captured.append(total)
assert abs(captured[0] - normalized**2) < 1e-10
assert np.all(np.diff(captured) > 0) and captured[-1] < 1
missing_ratio = (1 - captured[20]) / (1 - captured[10])
assert missing_ratio < 0.7

print("All values dimensionless unless a unit is given")
for j in spins:
    print(f"Sign of D after alpha + 2pi, j = {j}: {signs[j]:+.6f}")
print(f"Change of the 3x3 space rotation: {rotation_change:.1e}")
print(f"Test angle beta: {angles[1]:.1f} rad")
print(f"Sphere volume density there: {density:.6f}")
print(f"sin(beta)/8 there: {np.sin(angles[1]) / 8:.6f}")
print(f"Largest error, same class, 2pi range: {err_same:.1e}")
print(f"Largest error, all pairs, alpha to 4pi: {err_alpha:.1e}")
print(f"Largest error, all pairs, gamma to 4pi: {err_gamma:.1e}")
print(f"Mixed pairs up to j = 2: {mixed_values.size}")
print(f"Mixed pairs with zero overlap, 2pi range: {zero_count}")
print("Example function f = D(1/2; 1/2, 1/2)")
print(f"Norm squared of f, 2pi range: {g_short[half, half].real:.6f}")
print(f"Norm squared of f, 4pi range: {g_alpha[half, half].real:.6f}")
print(f"Norm squared of D(0;0,0), 2pi: {g_short[zero, zero].real:.6f}")
print(f"Beta integral with D(0;0,0): {beta_part[zero, half]:.6f}")
print(f"Beta integral with D(1;0,0): {beta_part[one, half]:.6f}")
print(f"Overlap with D(0;0,0), 2pi range: {i0.real:.6f}")
print(f"Overlap with D(1;0,0), 2pi range: {i1.real:.6f}")
print(f"Size of overlap with D(0;0,0), 4pi: {abs(g_alpha[zero, half]):.1e}")
print(f"Size of overlap with D(1;0,0), 4pi: {abs(g_alpha[one, half]):.1e}")
print(f"Normalized overlap with D(0;0,0), 2pi: {normalized:.6f}")
print(f"False coefficient of D(0;0,0): {false0:.6f}")
print(f"False coefficient of D(1;0,0): {false1:.6f}")
for start, value in shifted.items():
    print(f"Overlap with D(0;0,0), alpha from {start / PI:.0f} pi rad: "
          f"{value.real:+.4f} {value.imag:+.4f} i")
print(f"Beta to 2pi: D(0;0,0) with D(1/2;1/2,-1/2): {beta_fail.real:.6f}")
for limit in (0, 1, 2, 5, 10, 20):
    print(f"Weight of f in integer D up to J = {limit}: "
          f"{captured[limit]:.6f}")
print(f"Missing weight, J limit 20 over limit 10: {missing_ratio:.4f}")
print("success")
```

It prints:

```
All values dimensionless unless a unit is given
Sign of D after alpha + 2pi, j = 0: +1.000000
Sign of D after alpha + 2pi, j = 0.5: -1.000000
Sign of D after alpha + 2pi, j = 1: +1.000000
Sign of D after alpha + 2pi, j = 1.5: -1.000000
Sign of D after alpha + 2pi, j = 2: +1.000000
Change of the 3x3 space rotation: 0.0e+00
Test angle beta: 1.1 rad
Sphere volume density there: 0.111401
sin(beta)/8 there: 0.111401
Largest error, same class, 2pi range: 7.1e-14
Largest error, all pairs, alpha to 4pi: 3.0e-13
Largest error, all pairs, gamma to 4pi: 3.0e-13
Mixed pairs up to j = 2: 700
Mixed pairs with zero overlap, 2pi range: 16
Example function f = D(1/2; 1/2, 1/2)
Norm squared of f, 2pi range: 39.478418
Norm squared of f, 4pi range: 78.956835
Norm squared of D(0;0,0), 2pi: 78.956835
Beta integral with D(0;0,0): 1.333333
Beta integral with D(1;0,0): 0.266667
Overlap with D(0;0,0), 2pi range: -21.333333
Overlap with D(1;0,0), 2pi range: -4.266667
Size of overlap with D(0;0,0), 4pi: 2.4e-13
Size of overlap with D(1;0,0), 4pi: 4.8e-14
Normalized overlap with D(0;0,0), 2pi: -0.382106
False coefficient of D(0;0,0): -0.270190
False coefficient of D(1;0,0): -0.162114
Overlap with D(0;0,0), alpha from 0 pi rad: -21.3333 +0.0000 i
Overlap with D(0;0,0), alpha from 1 pi rad: -0.0000 +21.3333 i
Overlap with D(0;0,0), alpha from 2 pi rad: +21.3333 +0.0000 i
Beta to 2pi: D(0;0,0) with D(1/2;1/2,-1/2): -42.666667
Weight of f in integer D up to J = 0: 0.146005
Weight of f in integer D up to J = 1: 0.650209
Weight of f in integer D up to J = 2: 0.786616
Weight of f in integer D up to J = 5: 0.894839
Weight of f in integer D up to J = 10: 0.942680
Weight of f in integer D up to J = 20: 0.969873
Missing weight, J limit 20 over limit 10: 0.5256
success
```
